GATE BIAS OF MAXIMUM SUBSTRATE CURRENT

Raising the gate voltage of a saturated nMOSFET supplies more electrons to the drain end of the channel, but it also lowers the field that lets them ionise. This guide finds the gate bias at which the two effects balance, first for the square law and then with velocity saturation. At each "Predict" line, pause and answer before reading on.

1. Conventions and premises

Voltages are measured from the source, and currents and fields are magnitudes. Vt is the threshold voltage, x = Vg − Vt > 0 is the gate overdrive, and y stands for the saturation voltage Vdsat. The device is saturated: 0 < y < Vd.

(a) In a field E an electron creates A exp(−B/E) electron-hole pairs per unit path, with A and B constant.
(b) Every hole created flows to the substrate, and the created carriers do not ionise in turn. Hence Isub = Id ∫ A exp(−B/E) dz.
(c) At a distance z from the drain end towards the source, E = Em exp(−z/l). This field carries the voltage Vd − y, and its tail is extended to z = ∞.
(d) Vt, B and l depend neither on Vg nor on the channel length L.

2. The substrate current

Integrating the field in (c) gives l Em = Vd − y, so

Em = (Vd − y)/l.

Write b = B l, which is a voltage, and w = B/Em = b/(Vd − y). In the ionisation integral substitute t = w[exp(z/l) − 1]. Then B/E = w + t and dz = l dt/(w + t), so

Isub = Id (A l/w) exp(−w) J, with J = ∫₀^∞ exp(−t)/(1 + t/w) dt.

Since 1 − t/w ≤ 1/(1 + t/w) ≤ 1 for t ≥ 0, J lies between 1 − 1/w and 1. It tends to 1 as w grows. The last premise is therefore:

(e) w is large enough for J to be replaced by 1.

With l/w = (Vd − y)/B this leaves

Isub = (A/B) Id (Vd − y) exp[−b/(Vd − y)].   (1)

3. The square law

For a long channel take Id = K x²/2, with K constant, and y = x.

Predict: which factors of (1) rise with x, and which fall?

Id rises. The factor (Vd − x) and the exponential both fall. The logarithm turns the product into a sum:

ln Isub = constant + 2 ln x + ln(Vd − x) − b/(Vd − x).

Its derivative vanishes when

2/x = 1/(Vd − x) + b/(Vd − x)².   (2)

On 0 < x < Vd the left side falls from infinity to a finite value, while the right side rises to infinity. They cross once. Isub rises before the crossing and falls after it, so the crossing is the maximum: the top of a bell-shaped curve.

Multiply (2) by x(Vd − x)² and collect terms:

3x² − (5Vd + b)x + 2Vd² = 0.

At x = Vd the left side equals −b Vd, which is negative, so Vd lies between the two roots. The smaller root is the one required:

x = {5Vd + b − √[(5Vd + b)² − 24Vd²]}/6, and Vg = Vt + x.   (3)

Predict: if b is larger, does the peak move up or down?

Solve the quadratic for b instead:

b = (Vd − x)(2Vd − 3x)/x.   (4)

For 0 < x < 2Vd/3 each of the factors (Vd − x), (2Vd − 3x) and 1/x falls as x rises. A larger b therefore means a smaller x. Equation (4) also tells which values of b place the peak between Vg = Vd/3 and Vg = Vd/2: insert x = Vd/3 − Vt and x = Vd/2 − Vt. This needs Vt < Vd/3.

4. Velocity saturation

Now let the electron velocity be μE/(1 + E/Esat) for E < Esat, and vsat = μEsat/2 for E ≥ Esat. The mobile charge per area is Cox(x − V), where V is the local channel voltage, and W is the channel width. Let the channel reach E = Esat and V = y at the distance L from the source.

Below saturation E = dV/ds, where s is the distance from the source. Current continuity reads

Id (1 + E/Esat) = W μ Cox (x − V) E.

Integrating from s = 0 to L gives

Id (L + y/Esat) = W μ Cox (xy − y²/2).

At the saturation point the current is also Id = W Cox (x − y) μEsat/2. Put v = Esat L and eliminate Id:

2xy − y² = (v + y)(x − y) = vx − vy + xy − y².

The y² terms cancel, leaving y(x + v) = vx. Therefore

y = xv/(x + v), x − y = x²/(x + v), Id = W Cox vsat x²/(x + v).   (5)

As v → ∞, y → x. Because vsat/v = μ/(2L), Id → W μ Cox x²/(2L), which is the square law again.

5. The peak with velocity saturation

Predict: a shorter channel has a smaller v, so y is smaller at the same x. Which way should the peak move?

Insert (5) in (1):

ln Isub = constant + 2 ln x − ln(x + v) + ln(Vd − y) − b/(Vd − y).

From (5), dy/dx = v²/(x + v)². The first two logarithms contribute 2/x − 1/(x + v) = (x + 2v)/[x(x + v)]. Taking out the positive factor v²/(x + v)² gives

d(ln Isub)/dx = [v²/(x + v)²] S,

S = 2/x + 3/v + x/v² − 1/(Vd − y) − b/(Vd − y)².   (6)

The peak condition is S = 0, with S changing from positive to negative as x rises. For v → ∞ it becomes (2).

How does S respond to L? At fixed x, a larger v lowers 3/v and x/v². It also raises y, because dy/dv = x²/(x + v)² > 0, and this enlarges both subtracted terms. So ∂S/∂v < 0. At a peak where ∂S/∂x < 0, keeping S = 0 requires

dx/dv = −(∂S/∂v)/(∂S/∂x) < 0.   (7)

Shortening the channel moves the peak to higher gate bias.

Predict: can the peak reach Vg = Vd?

Set x = X = Vd − Vt in S = 0 and call a solution v*. It is the only one, because S falls steadily with v. The corresponding length is L* = v*/Esat. To see what happens on either side of L*, differentiate (6):

∂S/∂x = 1/v² − 2/x² − [v²/(x + v)²][1/(Vd − y)² + 2b/(Vd − y)³].

For v ≥ v* and 0 < x ≤ X, the first two terms together are at most 1/v*² − 2/X². The subtracted product is at least [v*/(X + v*)]²(1/Vd² + 2b/Vd³), since Vd − y < Vd. Hence S falls steadily with x whenever

[v*/(X + v*)]²(1/Vd² + 2b/Vd³) > 1/v*² − 2/X².   (8)

If (8) holds, three cases follow within Vt < Vg ≤ Vd:

- L > L*: S starts at +∞ and is negative at X, so there is one peak, below Vg = Vd.
- L = L*: the maximum lies at Vg = Vd.
- L < L*: S is larger than it was at L*, hence positive throughout, and Isub rises all the way to Vg = Vd.

6. Numerical illustration: a 2000 nm nMOSFET at Vd = 6 V

The model device has L = 2000 nm. Its assumed parameters are Vt = 0.8 V, B = 1.7 × 10⁶ V/cm, l = 150 nm and Esat = 4 × 10⁴ V/cm. They give b = 25.5 V and v = 8.00 V.

Square law. Equation (3) gives x = 1.40 V, so Vg = 2.20 V, or 0.367 Vd. By (4), a peak between Vd/3 and Vd/2 requires b between 9.33 V and 33.6 V, and the assumed b lies in that range.

Velocity saturation. Solving S = 0 gives x = 1.85 V and Vdsat = 1.50 V. The peak is at Vg = 2.65 V, or 0.442 Vd, higher than the square-law value and still between Vd/3 and Vd/2. There w = 5.67 and J = 0.866, the factor that premise (e) replaces by 1.

Shorter channels. With every other parameter unchanged, L = 1000 nm puts the peak at Vg = 3.76 V. The peak reaches Vg = Vd at L* = 801 nm. Condition (8) is met, with 0.0383 V⁻² on the left and 0.0235 V⁻² on the right. In this model, then, the maximum moves steadily up to Vg = Vd as L shrinks to L*, and for shorter channels it stays at that end of the bias range.